\section*{Relaxation rates of angular harmonics under elastic scattering}

\section*{Setting}

A spatially uniform electron gas has the isotropic energy $\varepsilon(k)=\hbar^2k^2/2m$. Its electrons scatter from fixed centres that exchange no energy with them. Let $\mathbf n$ be the unit vector along $\mathbf k$, and let $f(\mathbf n,t)$ be the occupation on one energy surface. The probability per unit time and solid angle for scattering from $\mathbf n$ to $\mathbf n'$ is $W(\mathbf n\cdot\mathbf n')\ge 0$. It depends on the angle between the two directions alone, and its integral over angles is finite. Spin is conserved and plays no part. The electric field is held at zero, except in part (e), where a weak constant field is applied. The problem asks how an arbitrary angular distribution relaxes, and when one relaxation time describes it.

\section*{(a) The collision operator}

\textbf{Question.} Write the rate of change of $f$ with Pauli blocking included, and show that it is linear in $f$.

\textbf{Solution.} An electron can enter $\mathbf n$ from $\mathbf n'$ if $\mathbf n'$ is occupied and $\mathbf n$ is empty. It can leave under the opposite conditions. Both processes have the same $W$, because $\mathbf n\cdot\mathbf n'$ is symmetric. With $f'=f(\mathbf n')$,
\begin{equation}
\frac{\partial f}{\partial t}=\int d\Omega'\,W(\mathbf n\cdot\mathbf n')\,[f'(1-f)-f(1-f')].
\end{equation}
The products $ff'$ cancel in the bracket, which leaves
\begin{equation}
\frac{\partial f}{\partial t}=Cf,\qquad
Cf(\mathbf n)=\int d\Omega'\,W(\mathbf n\cdot\mathbf n')\,[f(\mathbf n')-f(\mathbf n)].
\label{eq:C}
\end{equation}
No assumption of small deviation was made. The cancellation needs equal forward and reverse rates; when energy is exchanged with a bath in thermal equilibrium, these differ by a Boltzmann factor, and the blocking terms survive.

\section*{(b) Decay of one harmonic}

\textbf{Question.} Find the action of $C$ on a spherical harmonic $Y_{lm}$, and solve for $f(\mathbf n,t)$.

\textbf{Solution.} Fix $\mathbf n$ and use it as the polar axis for $\mathbf n'$, with polar angle $\theta$ and azimuth $\phi$. Since $W$ does not depend on $\phi$, the gain term needs only the azimuthal average
\begin{equation}
g(\theta)=\frac1{2\pi}\int_0^{2\pi}Y_{lm}(\mathbf n')\,d\phi .
\end{equation}
The function $Y_{lm}$ is an eigenfunction of the angular Laplacian with eigenvalue $-l(l+1)$. The Laplacian commutes with rotations about $\mathbf n$, so the average $g$ has the same eigenvalue. It depends on $\theta$ alone and therefore obeys Legendre's equation. The solution regular at $\theta=0$ is a multiple of $P_l(\cos\theta)$. At $\theta=0$ every azimuth gives the same point $\mathbf n$, so $g(0)=Y_{lm}(\mathbf n)$. Because $P_l(1)=1$,
\begin{equation}
g(\theta)=P_l(\cos\theta)\,Y_{lm}(\mathbf n).
\end{equation}
Insert this in Eq.~(\ref{eq:C}), with $\mu=\cos\theta$ and $d\Omega'=d\mu\,d\phi$:
\begin{equation}
CY_{lm}=2\pi\int_{-1}^{1}W(\mu)[P_l(\mu)-1]\,d\mu\;Y_{lm}=-\Gamma_lY_{lm},
\end{equation}
\begin{equation}
\boxed{\;\Gamma_l=2\pi\int_{-1}^{1}W(\mu)\,[1-P_l(\mu)]\,d\mu\;}
\label{eq:rate}
\end{equation}
The rate does not depend on $m$, as rotational symmetry requires. Expanding the initial distribution in harmonics gives
\begin{equation}
f(\mathbf n,t)=\sum_{lm}a_{lm}e^{-\Gamma_lt}Y_{lm}(\mathbf n).
\label{eq:time}
\end{equation}

For $l=0$ the weight vanishes, so the number of electrons at each energy is conserved. For $l=1$ it is $1-\cos\theta$, the fractional loss of forward momentum. For $l=2$ it is $\tfrac32\sin^2\theta$: exact backscattering reverses momentum but leaves a quadrupole unchanged. The final state is the angular mean $\bar f$ at that energy. It need not be thermal equilibrium, because elastic collisions cannot move electrons between energies.

\section*{(c) When one relaxation time is enough}

\textbf{Question.} For which $W$ does $Cf=-(f-\bar f)/\tau$ hold for every $f$ on the surface?

\textbf{Solution.} The right-hand side gives all harmonics with $l\ge1$ the rate $1/\tau$. The condition is therefore $\Gamma_l=1/\tau$ for all $l\ge1$. Define
\begin{equation}
w_l=2\pi\int_{-1}^{1}W(\mu)P_l(\mu)\,d\mu,\qquad \Gamma_l=w_0-w_l .
\end{equation}
Equal rates mean that $w_l$ has one common value for $l\ge1$. That value can be found from the behaviour at large $l$, for which a bound on $P_l$ is useful. Factor the generating function:
\begin{equation}
\sum_l t^lP_l(\cos\theta)=(1-te^{i\theta})^{-1/2}(1-te^{-i\theta})^{-1/2}.
\end{equation}
Each factor has a power series with positive coefficients $c_j$, so
\begin{equation}
P_l(\cos\theta)=\sum_{j=0}^{l}c_jc_{l-j}\cos[(l-2j)\theta],\qquad \sum_{j=0}^{l}c_jc_{l-j}=P_l(1)=1 .
\label{eq:cos}
\end{equation}
Hence $|P_l|\le1$.

If $W$ is square-integrable, Parseval's relation for Legendre series makes $\sum_l(2l+1)w_l^2$ finite, so $w_l\to0$. An integrable $W$ can be approximated by a square-integrable one with arbitrarily small integrated error. Since $|P_l|\le1$, the error in every $w_l$ is equally small, and again $w_l\to0$. The common value is thus zero. All Legendre moments with $l\ge1$ vanish, and $W$ is constant. Conversely, a constant $W$ gives $\Gamma_l=4\pi W$ for every $l\ge1$.

A single time for a general distribution is therefore correct for isotropic scattering and for no other integrable $W$. Even then it belongs to one energy and may vary between energies. For anisotropic $W$, a distribution whose deviation contains one value of $l$ still decays with one time, $1/\Gamma_l$. A mixture of harmonics with different rates does not.

\section*{(d) Small-angle scattering}

\textbf{Question.} How much faster than the current can a higher harmonic decay?

\textbf{Solution.} Use Eq.~(\ref{eq:cos}) and write $n=l-2j$. The inequality $|\sin nx|\le|n||\sin x|$ with $x=\theta/2$ gives $1-\cos n\theta\le n^2(1-\cos\theta)$. Therefore
\begin{equation}
1-P_l(\cos\theta)\le(1-\cos\theta)\sum_jc_jc_{l-j}(l-2j)^2 .
\end{equation}
As $\theta\to0$ the two sides become equal to leading order, so the sum is $P_l'(1)$. Legendre's equation, $(1-\mu^2)P_l''-2\mu P_l'+l(l+1)P_l=0$, gives $P_l'(1)=l(l+1)/2$ at $\mu=1$. Integration with $W\ge0$ yields
\begin{equation}
\Gamma_l\le\frac{l(l+1)}2\,\Gamma_1 .
\label{eq:bound}
\end{equation}
The bound is approached when the deflections that contribute to $\Gamma_1$ satisfy $l\theta\ll1$. The direction of motion then diffuses over the sphere, and the rates are proportional to the eigenvalues $l(l+1)$ of the angular Laplacian. For $W\propto e^{2000(\mu-1)}$, numerical integration gives $\Gamma_l/\Gamma_1=2.998$, $5.993$ and $9.978$ for $l=2,3,4$, close to the limits 3, 6 and 10.

\section*{(e) Why mobility needs one time}

\textbf{Question.} Find the linear dc mobility of a degenerate gas with density $n$ and Fermi velocity $v_F$.

\textbf{Solution.} The force on an electron is $-e\mathbf E$, with $e>0$. To first order in the field, the steady kinetic equation for the deviation $\delta f$ from equilibrium $f_0$ is
\begin{equation}
-e\mathbf E\cdot\mathbf v\,\frac{\partial f_0}{\partial\varepsilon}=C\,\delta f .
\end{equation}
The left side is proportional to $\mathbf E\cdot\mathbf n$, a pure $l=1$ function. Hence $C\,\delta f=-\Gamma_1\delta f$. At low temperature $-\partial f_0/\partial\varepsilon=\delta(\varepsilon-E_F)$, and
\begin{equation}
\delta f=-\frac{e}{\Gamma_1}\,\mathbf E\cdot\mathbf v\;\delta(\varepsilon-E_F).
\end{equation}
The current density is $-e$ times the sum of $\mathbf v\,\delta f$ over states. The angular average of $v_iv_j$ is $v_F^2\delta_{ij}/3$, and the density of states with both spins is $D=3n/(2E_F)=3n/(mv_F^2)$. Thus
\begin{equation}
\mathbf j=\frac{e^2}{\Gamma_1}\,D\,\frac{v_F^2}{3}\,\mathbf E=\frac{ne^2}{m\Gamma_1}\,\mathbf E,
\qquad \mu_{\rm dc}=\frac{e}{m\Gamma_1}.
\end{equation}
One time suffices because a weak uniform field excites one harmonic. A measured mobility consequently fixes $\Gamma_1$ if $m$ is known. It bounds the other rates through Eq.~(\ref{eq:bound}) but does not determine them.

\section*{(f) Ionized donors in GaAs}

\textbf{Question.} Find $\Gamma_1$, $\Gamma_2$ and the total scattering rate for independent screened Coulomb centres of density $N$ in the Born approximation. Evaluate them for n-type GaAs with $N=n=10^{18}\ \mathrm{cm^{-3}}$.

\textbf{Solution.} The attraction between an electron and a centre has a Fourier component of magnitude $V(q)=e^2/[\epsilon(q^2+q_s^2)]$, where $\epsilon$ is the static permittivity and $q^2=2k^2(1-\mu)$. Define
\begin{equation}
a_B=\frac{4\pi\epsilon\hbar^2}{me^2},\qquad a=1+\frac{q_s^2}{2k^2},
\end{equation}
so that $q^2+q_s^2=2k^2(a-\mu)$ and $V=2\pi\hbar^2/[ma_Bk^2(a-\mu)]$. The density of final states per spin, volume and solid angle is $mk/(8\pi^3\hbar^2)$. The golden rule gives, with $v=\hbar k/m$,
\begin{equation}
W=N\,\frac{2\pi}{\hbar}V^2\,\frac{mk}{8\pi^3\hbar^2}=\frac{Nv}{a_B^2k^4(a-\mu)^2}.
\end{equation}
Let $A=4\pi Nv/(a_B^2k^4)$, so that $2\pi W=A/[2(a-\mu)^2]$. Two integrals are needed:
\begin{equation}
\int_{-1}^{1}\frac{d\mu}{(a-\mu)^2}=\frac2{a^2-1},\qquad
\int_{-1}^{1}\frac{d\mu}{a-\mu}=2L,\quad L=\frac12\ln\frac{a+1}{a-1}.
\end{equation}
The first gives the total rate $w_0=A/(a^2-1)$. For $l=1$ write $1-\mu=(a-\mu)-(a-1)$:
\begin{equation}
\Gamma_1=\frac A2\left[2L-\frac{2(a-1)}{a^2-1}\right]=A\left[L-\frac1{a+1}\right].
\end{equation}
For $l=2$, $1-P_2=\tfrac32(1-\mu^2)$. With $u=a-\mu$, $1-\mu^2=-(a^2-1)+2au-u^2$, hence
\begin{equation}
\Gamma_2=\frac{3A}{4}\,[-2+4aL-2]=3A(aL-1).
\end{equation}
For strong screening, $a\to\infty$, use $L=1/a+1/(3a^3)+\dots$. Both rates then tend to $A/a^2$, the isotropic result. For weak screening, $a\to1$, $L$ diverges and $\Gamma_2/\Gamma_1\to3$, but only logarithmically.

Take the rough typical values $m=0.067\,m_0$, with $m_0$ the free-electron mass, and relative permittivity 12.9. Then $k_F=(3\pi^2n)^{1/3}=0.3094\ \mathrm{nm^{-1}}$ and $a_B=10.19$ nm. Thomas--Fermi screening has $q_s^2=e^2D/\epsilon=4k_F/(\pi a_B)$, so
\begin{equation}
a=1+\frac{2}{\pi k_Fa_B}=1+\frac{2}{\pi(0.3094)(10.19)}=1.202 .
\end{equation}
The output gives $L=1.1945$ and $A=7.064\ \mathrm{ps^{-1}}$. Therefore
\begin{align}
\Gamma_1&=7.064\,(1.1945-0.4541)=5.23\ \mathrm{ps^{-1}},\\
\Gamma_2&=3(7.064)(1.2020\times1.1945-1)=9.24\ \mathrm{ps^{-1}},\\
w_0&=7.064/(1.2020^2-1)=15.9\ \mathrm{ps^{-1}}.
\end{align}
The quadrupole decays 1.77 times as fast as the current. The total rate is 3.04 times $\Gamma_1$, so the time between collisions is about a third of the momentum relaxation time. The Born mobility is $5.0\times10^3\ \mathrm{cm^2/Vs}$.

\section*{(g) A forward lobe}

\textbf{Question.} On the Fermi surface of part (f), a small deviation proportional to $[(1+\mu)/2]^4$ is released, where $\mu$ is now the cosine of the angle from a fixed axis. What relaxation rate would observers looking forward and backward infer?

\textbf{Solution.} Put $x=(1+\mu)/2$ and use Rodrigues' formula, $P_l=(1/l!)\,d^l[x^l(x-1)^l]/dx^l$. Integrating by parts $l$ times gives the Legendre coefficients
\begin{align}
a_l&=(2l+1)\int_0^1x^4P_l\,dx
=\frac{(2l+1)\,4!}{l!\,(4-l)!}\int_0^1x^4(1-x)^l\,dx\nonumber\\
&=\frac{(2l+1)(4!)^2}{(4-l)!\,(5+l)!}.
\end{align}
For $l=0,\dots,4$ they are $\frac15,\frac25,\frac27,\frac1{10},\frac1{70}$. The apparent rate is minus the logarithmic time derivative of the departure from the angular mean. Since $P_l(\pm1)=(\pm1)^l$,
\begin{equation}
R_\pm(t)=\frac{\sum_{l=1}^4(\pm1)^la_l\Gamma_le^{-\Gamma_lt}}{\sum_{l=1}^4(\pm1)^la_le^{-\Gamma_lt}} .
\end{equation}
With $\Gamma_3=11.88$ and $\Gamma_4=13.53\ \mathrm{ps^{-1}}$, the initial values are
\begin{align}
R_+(0)&=\frac{2.092+2.638+1.188+0.193}{0.8}=7.64\ \mathrm{ps^{-1}},\\
R_-(0)&=\frac{-2.092+2.638-1.188+0.193}{-0.2}=2.24\ \mathrm{ps^{-1}}.
\end{align}
At release, the same distribution thus appears to relax more than three times faster forward than backward. The backward value lies below every nonzero $\Gamma_l$, which is possible because its harmonics enter with alternating signs.

In the forward direction all weights are positive, so $R_+$ is a weighted mean of the rates. Differentiation gives $dR_+/dt=-(\overline{\Gamma^2}-\overline{\Gamma}^{\,2})\le0$, where bars denote that mean. The forward rate falls to 7.02, 6.12 and $5.28\ \mathrm{ps^{-1}}$ at 0.1, 0.3 and 1.0 ps, approaching $\Gamma_1$ as the higher harmonics die out.

These later values require the electric field to stay at zero. The lobe carries a current. In an isolated uniform gas that current would build up a field and oscillate. With the static permittivity, the plasma frequency is about $60\ \mathrm{ps^{-1}}$. Coupling to the optical phonons of GaAs replaces this single oscillation by two modes, near 46 and $72\ \mathrm{ps^{-1}}$. Both are much faster than $\Gamma_1$.

\section*{(h) What the model leaves out}

\textbf{Question.} How far do the neglected effects move these results at 77 K?

\textbf{Solution.} \emph{Born approximation.} Phase shifts for the same screened potential raise $\Gamma_1$ by 20\% and $\Gamma_2$ by 16\% relative to Born. The mobility becomes $4.2\times10^3\ \mathrm{cm^2/Vs}$, and $\Gamma_2/\Gamma_1$ becomes 1.71. The separation of the rates survives. These values keep the Thomas--Fermi screening length, for which the phase shifts give a screening charge of $1.05e$ per donor instead of the $e$ required by the Friedel sum rule. A slightly shorter length would restore $e$ and lower both rates by a few percent.

\emph{Thermal smearing.} At fixed density, the mobility contains the mean of $\tau_1=1/\Gamma_1$ with weight $\varepsilon^{3/2}(-\partial f_0/\partial\varepsilon)$. Near $E_F$ let $\tau_1\propto\varepsilon^p$. Since $dL/da=-1/(a^2-1)$ and $da/d\ln\varepsilon=-(a-1)$ at fixed screening,
\begin{equation}
p=\frac32-\frac{2/(a+1)^2}{L-1/(a+1)}=1.5-\frac{0.412}{0.740}=0.94 .
\end{equation}
To second order in $T$, the chemical potential is $E_F[1-\frac{\pi^2}{12}(k_BT/E_F)^2]$. The Thomas--Fermi $q_s^2$ itself falls by about 1\% at 77 K; including this would change the result below from 1.06 to 1.05. With the screening held at its zero-temperature value and $s=p+\frac32$, the Sommerfeld expansion gives
\begin{equation}
\frac{\langle\tau_1\rangle}{\tau_1(E_F)}\simeq1+\frac{\pi^2}{6}\left(\frac{k_BT}{E_F}\right)^2\!\left[s(s-1)-\frac s2\right]
=1+1.645\,(0.122)^2(2.44)(0.94)\simeq1.06 .
\end{equation}

\emph{Optical phonons.} The unscreened polar coupling is proportional to $1/q^2$. Its golden-rule rate from $k_F$ to $k'$, before occupation factors, is
\begin{equation}
R=\frac{\omega}{k_Fa_B}\left(\frac{\epsilon_s}{\epsilon_\infty}-1\right)\ln\left|\frac{k'+k_F}{k'-k_F}\right| .
\end{equation}
Here $\epsilon_s=12.9$, $\epsilon_\infty=10.9$ and $\hbar\omega=0.036$ eV, all rough. This gives $6.6\ \mathrm{ps^{-1}}$ for absorption and $4.2\ \mathrm{ps^{-1}}$ for emission. The phonon number is 0.0044, and the final states for emission are empty with probability 0.005. The sum, the rate at which an electron leaves its state, is about $0.05\ \mathrm{ps^{-1}}$. A deviation $\delta f$ also decays because it blocks arriving electrons. At the chemical potential, where $f_0=1/2$, detailed balance makes this second contribution equal to the first. The decay rate at the chemical potential is therefore about $0.1\ \mathrm{ps^{-1}}$, or 2\% of $\Gamma_1$. This is close to its minimum: $2k_BT$ above and below the chemical potential it reaches 0.20 and $0.26\ \mathrm{ps^{-1}}$. Solving the linearized kinetic equation with both donor and phonon scattering lowers the mobility by about 4\%. This estimate is for bare phonons. At this density the plasmon energy, about 0.04 eV, is close to the phonon energy, so the two modes mix and the actual rate can differ.

\emph{Correction to the numerical output.} Two printed values, the thermal ratio 0.542 and the phonon rate $2.49\ \mathrm{ps^{-1}}$, are wrong. They were computed with a chemical potential of $0.3E_F$ instead of $0.99E_F$, because the root search used an absolute tolerance far larger than the energies in joules. The estimates 1.06 and $0.05\ \mathrm{ps^{-1}}$ replace them. No other printed value uses that chemical potential.

\emph{Other effects.} Thomas--Fermi screening is the limit of small $q$, while scattering here reaches $q=2k_F$. The static Lindhard response is 9\% below the Thomas--Fermi value at $q=k_F$ and half of it at $2k_F$. Static Lindhard screening, which is weaker at large $q$, raises the Born $\Gamma_1$ by 6\% and $\Gamma_2$ by 5\%. Nonparabolicity lowers the Born mobility by 8\%, with $k_F$ fixed and Bloch overlaps omitted. The overlaps weaken large-angle scattering, and a simple two-band estimate of them reduces the 8\% to about 4\%. Electron--electron collisions have a rate of order $(k_BT)^2/(\hbar E_F)\simeq1\ \mathrm{ps^{-1}}$. They conserve total momentum but can add to $\Gamma_2$. Acoustic phonons, also left out, scatter at roughly $0.1\ \mathrm{ps^{-1}}$ for deformation potentials of 7 to 11 eV, which is small beside $\Gamma_1$. The product of $k_F$ and the transport mean free path is 32, which supports a kinetic description. The donor spacing, 10 nm, is only twice the screening length, so independent scattering is approximate.

\emph{Real material.} A real layer can also contain acceptors. At fixed $n=N_D-N_A$, the number of charged centres grows by $(N_D+N_A)/(N_D-N_A)$. For $N_A/N_D=0.2$ this factor is 1.5, and the Born mobility falls from 5.0 to $3.3\times10^3\ \mathrm{cm^2/Vs}$. All $\Gamma_l$ rise by the same factor in this approximation, so their ratios do not change. Beyond Born the sign of the charge matters: phase shifts put $\Gamma_1$ for a repulsive acceptor 21\% below Born, while a donor lies 20\% above. The factor then becomes about 1.4, and the phase-shift mobility falls from 4.2 to $3.0\times10^3\ \mathrm{cm^2/Vs}$.

\section*{Numbers as computed}
\begin{verbatim}
effective mass / electron mass (rough): 0.067
static, high-frequency permittivity (rough): 12.9, 10.9
gap, optical phonon energy (rough): 1.5 eV, 0.036 eV
donor = electron density: 1.00e+18 cm^-3
temperature: 77 K
Fermi wave number: 0.3094 nm^-1
Fermi energy: 0.0544 eV
Fermi velocity: 5.345e+07 cm/s
effective Bohr radius: 10.19 nm
screening length: 5.09 nm
a = 1 + q_s^2/(2 k_F^2): 1.2020
L = half log((a+1)/(a-1)): 1.1945
prefactor A: 7.064 ps^-1
l=1: rate 5.230 ps^-1, time 0.1912 ps, rate/rate_1 1.000
l=2: rate 9.235 ps^-1, time 0.1083 ps, rate/rate_1 1.766
l=3: rate 11.884 ps^-1, time 0.0841 ps, rate/rate_1 2.272
l=4: rate 13.531 ps^-1, time 0.0739 ps, rate/rate_1 2.587
l=5: rate 14.521 ps^-1, time 0.0689 ps, rate/rate_1 2.776
l=6: rate 15.103 ps^-1, time 0.0662 ps, rate/rate_1 2.888
total scattering rate: 15.884 ps^-1
total rate / rate_1: 3.037
mobility e/(m Gamma_1): 5019 cm2/Vs
lobe coefficients l=0..4: 0.2000, 0.4000, 0.2857, 0.1000, 0.0143
apparent rate, backward, t=0: 2.243 ps^-1
apparent rate, forward, t=0.0 ps: 7.640 ps^-1
apparent rate, forward, t=0.1 ps: 7.018 ps^-1
apparent rate, forward, t=0.3 ps: 6.118 ps^-1
apparent rate, forward, t=1.0 ps: 5.284 ps^-1
narrow kernel rate_l/rate_1, l=2..4: 2.998, 5.993, 9.978
phase-shift rate l=1: 6.278 ps^-1, over Born 1.200
phase-shift rate l=2: 10.727 ps^-1, over Born 1.162
phase-shift rate_2/rate_1: 1.709
phase-shift mobility: 4181 cm2/Vs
thermal energy / Fermi energy: 0.122
thermal mean of tau_1 / value at Fermi energy: 0.542
nonparabolic mass / band-edge mass: 1.061
nonparabolic mobility / parabolic: 0.918
optical phonon rate at Fermi energy: 2.4899 ps^-1
electron-electron rate, order of magnitude: 1.2 ps^-1
transport mean free path: 102.2 nm
k_F times transport mean free path: 31.6
mean donor spacing n^(-1/3): 10.0 nm
\end{verbatim}
